# Gaussian-process search for a precursor reaction saddle with direct verification: test program

```python
"""Gaussian-process path search for SiH4 -> SiH2 + H2, verified directly.

Result under test: a Gaussian process trained on energies and gradients, with
new calculations chosen by predicted spread or by a saddle search on the
surrogate, leads to a true first-order saddle.
s      six orthonormal mirror-symmetric Cartesian coordinates (angstrom)
E, g   RHF/6-31G* energy relative to SiH4 (eV) and its gradient (eV/angstrom)
ell    kernel length (angstrom); spread = predictive scale of the energy (eV)
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import cholesky, solve_triangular
from scipy.optimize import minimize
from scipy.stats import spearmanr
from pyscf import gto, scf, cc, mp

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KB = const.k / const.e
SILANE = ["Si", "H", "H", "H", "H"]

# ---------------------------------------------------------------- quantum part


def run_scf(symbols, xyz, basis="6-31g*"):
    atoms = [(a, tuple(r)) for a, r in zip(symbols, np.asarray(xyz) / BOHR)]
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def energy_gradient(symbols, xyz):
    mf = run_scf(symbols, xyz)
    grad = mf.nuc_grad_method().kernel()
    return mf.e_tot * HARTREE, np.asarray(grad).ravel() * HARTREE / BOHR


def relax(symbols, embed, start):
    def fun(q):
        e, g = energy_gradient(symbols, (embed @ q).reshape(-1, 3))
        return e, embed.T @ g
    res = minimize(fun, start, jac=True, method="BFGS", options={"gtol": 2e-3})
    assert np.linalg.norm(res.jac) < 0.02
    return res.x, res.fun


# columns: Ha x, Ha z, Hb x, Hb z, common -x of Hc and Hd, opposite y of Hc and Hd
J = np.zeros((15, 6))
J[3, 0] = J[5, 1] = J[6, 2] = J[8, 3] = 1.0
J[9, 4] = J[12, 4] = -1 / math.sqrt(2)
J[10, 5], J[13, 5] = 1 / math.sqrt(2), -1 / math.sqrt(2)
assert np.allclose(J.T @ J, np.eye(6))


def cartesian(s):
    return (J @ s).reshape(5, 3)


def from_polar(p):
    """Radii and angles of Ha and Hb in the mirror plane, then u, v of Hc and Hd."""
    ra, ta, rb, tb, u, v = p
    return np.array([ra * math.cos(ta), ra * math.sin(ta), rb * math.cos(tb),
                     rb * math.sin(tb), math.sqrt(2) * u, math.sqrt(2) * v])


half_tet = math.acos(1 / math.sqrt(3))
unit_silane = from_polar([1, half_tet, 1, -half_tet, 1 / math.sqrt(3), math.sqrt(2 / 3)])
q_sil, E_SILANE = relax(SILANE, (J @ unit_silane)[:, None], [1.48])
d_sih = q_sil[0]
embed_sih2 = np.zeros((9, 2))
embed_sih2[3, 0] = embed_sih2[6, 0] = -1
embed_sih2[4, 1], embed_sih2[7, 1] = 1, -1
q_sih2, e_sih2 = relax(["Si", "H", "H"], embed_sih2, [1.04, 1.10])
embed_h2 = np.zeros((6, 1))
embed_h2[5, 0] = 1
q_h2, e_h2 = relax(["H", "H"], embed_h2, [0.73])
reaction_energy = e_sih2 + e_h2 - E_SILANE


def quantum(s):
    e, g = energy_gradient(SILANE, cartesian(s))
    return e - E_SILANE, J.T @ g

# ------------------------------------------------------------ Gaussian process


JITTER, NU, S0 = 1e-10, 10.0, 5.0


def covariance(A, B, ell):
    na, nb, dim = len(A), len(B), A.shape[1]
    d = (A[:, None] - B[None]) / ell
    k = np.exp(-0.5 * np.sum(d * d, axis=2))
    kd = k[..., None] * d / ell
    C = np.empty((na, dim + 1, nb, dim + 1))
    C[:, 0, :, 0] = k
    C[:, 0, :, 1:] = kd
    C[:, 1:, :, 0] = -kd.transpose(0, 2, 1)
    second = k[..., None, None] * (np.eye(dim) - d[..., :, None] * d[..., None, :])
    C[:, 1:, :, 1:] = second.transpose(0, 2, 1, 3) / ell**2
    return C.reshape(na * (dim + 1), nb * (dim + 1))


def lower_solve(L, b, trans=0):
    return solve_triangular(L, b, lower=True, trans=trans, check_finite=False)


class GaussianProcess:
    def __init__(self, X, Y, ell):
        self.X, self.ell = np.asarray(X), ell
        y = np.asarray(Y).ravel()
        self.width = self.X.shape[1] + 1
        h = np.zeros(len(y))
        h[::self.width] = 1
        K = covariance(self.X, self.X, ell) + JITTER * np.eye(len(y))
        self.L = cholesky(K, lower=True, check_finite=False)
        ly, self.lh = lower_solve(self.L, y), lower_solve(self.L, h)
        self.hh = self.lh @ self.lh
        self.mean = self.lh @ ly / self.hh
        r = ly - self.mean * self.lh
        total = NU * S0**2 + r @ r
        dof = NU + len(y) - 1
        self.scale = math.sqrt(total / dof)
        self.log_evidence = (-0.5 * math.log(self.hh) - np.log(np.diag(self.L)).sum()
                             - 0.5 * dof * math.log(total))
        self.alpha = lower_solve(self.L, r, trans=1)

    def predict(self, P):
        out = (covariance(P, self.X, self.ell) @ self.alpha).reshape(len(P), self.width)
        return out[:, 0] + self.mean, out[:, 1:]

    def relative_spread(self, P):
        k = covariance(P, self.X, self.ell)[::self.width]
        v = lower_solve(self.L, k.T)
        var = 1 - np.sum(v * v, axis=0) + (1 - self.lh @ v)**2 / self.hh
        return np.sqrt(np.maximum(var, 0))

    def spread(self, P):
        return self.scale * self.relative_spread(P)


def fit(X, Y):
    models = [GaussianProcess(X, Y, ell) for ell in np.arange(0.6, 2.01, 0.1)]
    return max(models, key=lambda m: m.log_evidence)


# Tests of the regression formulas on synthetic data
rng = np.random.default_rng(4)
Xt, Yt = rng.normal(size=(3, 6)), 3 * rng.normal(size=(3, 7))
P = rng.normal(size=(1, 6))
gp = GaussianProcess(Xt, Yt, 1.1)


def plain_kernel(a, b):
    return math.exp(-np.sum((a - b)**2) / (2 * 1.1**2))


step = 1e-4
block = covariance(Xt[:1], Xt[1:2], 1.1)
for i in range(6):
    ei = step * np.eye(6)[i]
    slope = (plain_kernel(Xt[0], Xt[1] + ei) - plain_kernel(Xt[0], Xt[1] - ei)) / (2 * step)
    assert abs(slope - block[0, i + 1]) < 1e-6
    for j in range(6):
        ej = step * np.eye(6)[j]
        mixed = sum(a * b * plain_kernel(Xt[0] + a * ei, Xt[1] + b * ej)
                    for a in (1, -1) for b in (1, -1)) / (4 * step**2)
        assert abs(mixed - block[i + 1, j + 1]) < 1e-6
    fd = (gp.predict(P + ei)[0][0] - gp.predict(P - ei)[0][0]) / (2 * step)
    assert abs(fd - gp.predict(P)[1][0, i]) < 1e-5

# A constant with a very broad prior must reproduce the unknown-mean formulas
broad = 1e6
ht = np.tile([1.0] + [0.0] * 6, 3)
Kb = covariance(Xt, Xt, 1.1) + JITTER * np.eye(21) + broad * np.outer(ht, ht)
kb = covariance(P, Xt, 1.1)[0] + broad * ht
assert abs(kb @ np.linalg.solve(Kb, Yt.ravel()) - gp.predict(P)[0][0]) < 1e-3
var_broad = 1 + broad - kb @ np.linalg.solve(Kb, kb)
assert abs(var_broad - gp.relative_spread(P)[0]**2) < 1e-3


def evidence_by_quadrature(ell):
    K = covariance(Xt, Xt, ell) + JITTER * np.eye(21)
    m = np.linspace(-80, 80, 1601)
    R = Yt.ravel()[:, None] - ht[:, None] * m
    Q = np.sum(R * np.linalg.solve(K, R), axis=0)
    t = np.linspace(-1, 9, 501)[:, None]
    logp = (-(21 + NU) / 2 * t - (Q[None] + NU * S0**2) / 2 * np.exp(-t)
            - 0.5 * np.linalg.slogdet(K)[1])
    top = logp.max()
    return top + math.log(np.exp(logp - top).sum())


ev_numeric = evidence_by_quadrature(1.3) - evidence_by_quadrature(0.8)
ev_formula = (GaussianProcess(Xt, Yt, 1.3).log_evidence
              - GaussianProcess(Xt, Yt, 0.8).log_evidence)
assert abs(ev_numeric - ev_formula) < 2e-3

# ------------------------------------------------------------------ path search
IMAGES, RATE = 13, 0.01
MOVE_LIMIT, PATH_LIMIT, FORCE_LIMIT = 0.40, 0.15, 0.01


def redistribute(path, count=IMAGES):
    arc = np.r_[0, np.cumsum(np.linalg.norm(np.diff(path, axis=0), axis=1))]
    grid = np.linspace(0, arc[-1], count)
    return np.array([np.interp(grid, arc, c) for c in path.T]).T


def string_step(model, path):
    move = -RATE * model.predict(path[1:-1])[1]
    size = np.linalg.norm(move, axis=1, keepdims=True)
    move *= np.minimum(1, 0.05 / np.maximum(size, 1e-12))
    new = path.copy()
    new[1:-1] += move
    return redistribute(new)


def surrogate_saddle(model, s):
    h = 1e-3
    for _ in range(60):
        g = model.predict(s[None])[1][0]
        if np.linalg.norm(g) < 1e-4:
            break
        plus = model.predict(s + h * np.eye(6))[1]
        minus = model.predict(s - h * np.eye(6))[1]
        H = (plus - minus) / (2 * h)
        w, V = np.linalg.eigh((H + H.T) / 2)
        w = np.maximum(abs(w), 0.3)
        w[0] *= -1
        move = -V @ ((V.T @ g) / w)
        s = s + move * min(1, 0.1 / np.linalg.norm(move))
        if model.spread(s[None])[0] > MOVE_LIMIT:
            break
    return s


deg = math.pi / 180
u2, v2 = q_sih2
r_far = math.hypot(2.6, q_h2[0] / 2)
tilt = math.atan(q_h2[0] / 2 / 2.6)
knots = np.array([
    [d_sih, half_tet, d_sih, -half_tet, d_sih / math.sqrt(3), d_sih * math.sqrt(2 / 3)],
    [1.6, 80 * deg, 1.8, 40 * deg, 0.95, 1.15],
    [r_far, 75 * deg + tilt, r_far, 75 * deg - tilt, u2, v2]])
fine = np.linspace(0, 2, 81)
polar = np.array([np.interp(fine, [0, 1, 2], c) for c in knots.T]).T
initial_path = redistribute(np.array([from_polar(p) for p in polar]))
path_length = np.linalg.norm(np.diff(initial_path, axis=0), axis=1).sum()

X = [from_polar(p) for p in knots]
Y = []
for s in X:
    e, g = quantum(s)
    Y.append(np.r_[e, g])
guess_energy, guess_force = Y[1][0], np.linalg.norm(Y[1][1:])
path = initial_path.copy()
history, surrogate_calls = [], 0
while True:
    assert len(X) < 100, "search did not converge"
    gp = fit(X, Y)
    for sweep in range(150):
        if sweep % 5 == 0 and gp.spread(path[1:-1]).max() > MOVE_LIMIT:
            break
        path = string_step(gp, path)
        surrogate_calls += IMAGES - 2
    spreads = gp.spread(path[1:-1])
    if spreads.max() > PATH_LIMIT:
        kind, s = "path", path[1 + np.argmax(spreads)].copy()
    else:
        top = 1 + np.argmax(gp.predict(path[1:-1])[0])
        kind, s = "saddle", surrogate_saddle(gp, path[top].copy())
    guess_e, guess_sd = gp.predict(s[None])[0][0], gp.spread(s[None])[0]
    e, g = quantum(s)
    X.append(s)
    Y.append(np.r_[e, g])
    history.append((len(X), kind, guess_e, guess_sd, e, np.linalg.norm(g)))
    if kind == "saddle" and np.linalg.norm(g) < FORCE_LIMIT:
        break
saddle, barrier, saddle_grad = s, e, g
calls = len(X)
gp = fit(X, Y)

# Does the spread signal the error, and does choosing by it help?
errors = np.array([abs(r[2] - r[4]) for r in history])
sds = np.array([r[3] for r in history])
rank = spearmanr(errors, sds)[0]
rms_ratio = math.sqrt(np.mean((errors / np.maximum(sds, 1e-6))**2))
assert rank > 0


def worst_spread(chosen):
    pts = initial_path[[0, IMAGES - 1] + list(chosen)]
    model = GaussianProcess(pts, np.zeros((len(pts), 7)), gp.ell)
    return model.relative_spread(initial_path)


greedy = []
for _ in range(4):
    greedy.append(int(np.argmax(worst_spread(greedy))))
greedy_worst = worst_spread(greedy).max()
all_worst = [worst_spread(c).max() for c in itertools.combinations(range(1, IMAGES - 1), 4)]
assert greedy_worst < np.mean(all_worst)


def plain_string_force(sweeps):
    """True force across the path at the top image of a string moved on the final surrogate."""
    p = initial_path.copy()
    for _ in range(sweeps):
        p = string_step(gp, p)
    top = 1 + np.argmax(gp.predict(p[1:-1])[0])
    tangent = p[top + 1] - p[top - 1]
    tangent /= np.linalg.norm(tangent)
    true_g = quantum(p[top])[1]
    return np.linalg.norm(true_g - tangent * (tangent @ true_g))


same_sweeps = math.ceil(calls / (IMAGES - 2))
control_same = plain_string_force(same_sweeps)
control_long = plain_string_force(100)
assert control_same > 5 * FORCE_LIMIT

# ---------------------------------------------------------- direct verification


def hessian_and_waves(s):
    mf = run_scf(SILANE, cartesian(s))
    full_grad = np.asarray(mf.nuc_grad_method().kernel()) * HARTREE / BOHR
    H = np.asarray(mf.Hessian().kernel()).transpose(0, 2, 1, 3).reshape(15, 15)
    mass = np.asarray(mf.mol.atom_mass_list(isotope_avg=True))
    root = np.repeat(np.sqrt(mass), 3)
    r = cartesian(s) - mass @ cartesian(s) / mass.sum()
    rigid = [root * np.tile(a, 5) for a in np.eye(3)]
    rigid += [root * np.cross(a, r).ravel() for a in np.eye(3)]
    q, _ = np.linalg.qr(np.array(rigid).T)
    proj = np.eye(15) - q @ q.T
    lam = np.linalg.eigvalsh(proj @ (H / np.outer(root, root)) @ proj)
    lam = np.sort(lam[np.argsort(abs(lam))[6:]])
    si = const.physical_constants["Hartree energy"][0] / (BOHR * 1e-10)**2 / const.atomic_mass
    waves = np.sign(lam) * np.sqrt(abs(lam) * si) / (2 * math.pi * const.c * 100)
    return J.T @ H @ J * HARTREE / BOHR**2, waves, full_grad, mf


H_saddle, waves_saddle, full_grad, mf_saddle = hessian_and_waves(saddle)
_, waves_silane, _, _ = hessian_and_waves(X[0])
assert np.max(abs(full_grad)) < 0.03
assert np.sum(waves_saddle < 0) == 1 and np.all(waves_silane > 0)
curv, modes = np.linalg.eigh(H_saddle)
assert curv[0] < 0 < curv[1]
mode = modes[:, 0]
h = 0.01
curv_fd = mode @ (quantum(saddle + h * mode)[1] - quantum(saddle - h * mode)[1]) / (2 * h)
assert abs(curv_fd - curv[0]) < 0.02 * abs(curv[0]) + 0.02
newton_shift = -np.linalg.solve(H_saddle, saddle_grad)
newton_energy = 0.5 * saddle_grad @ newton_shift
assert np.linalg.norm(newton_shift) < 0.03


def distances(s):
    r = cartesian(s)
    return (np.linalg.norm(r[1]), np.linalg.norm(r[2]), np.linalg.norm(r[1] - r[2]))


def descend(sign):
    s = saddle + sign * 0.1 * mode
    B = modes @ np.diag(np.maximum(abs(curv), 2.0)) @ modes.T
    e, g = quantum(s)
    highest = e
    for count in range(1, 51):
        ra, rb, hh = distances(s)
        if e < 0.05:
            return "SiH4", count, highest
        if hh < 0.80 and min(ra, rb) > 1.9:
            return "SiH2 + H2", count, highest
        move = -np.linalg.solve(B, g)
        move *= min(1, 0.15 / np.linalg.norm(move))
        e, g_new = quantum(s + move)
        highest = max(highest, e)
        dg = g_new - g
        if dg @ move > 1e-6:
            Bm = B @ move
            B = B + np.outer(dg, dg) / (dg @ move) - np.outer(Bm, Bm) / (move @ Bm)
        s, g = s + move, g_new
    return "undecided", count, highest


ends = [descend(+1), descend(-1)]
assert {x[0] for x in ends} == {"SiH4", "SiH2 + H2"}
assert max(x[2] for x in ends) < barrier

# ----------------------------------------------------------- neglected effects


def coupled_cluster(symbols, xyz):
    mf = run_scf(symbols, xyz, "def2-tzvp")
    solver = cc.CCSD(mf, frozen=5 if "Si" in symbols else 0)
    solver.kernel()
    assert solver.converged
    triples = solver.ccsd_t() if "Si" in symbols else 0.0
    t1 = np.linalg.norm(solver.t1) / math.sqrt(2 * solver.t1.shape[0])
    return (solver.e_tot + triples) * HARTREE, t1


cc_silane, _ = coupled_cluster(SILANE, cartesian(X[0]))
cc_saddle, t1_saddle = coupled_cluster(SILANE, cartesian(saddle))
cc_sih2, _ = coupled_cluster(["Si", "H", "H"], (embed_sih2 @ q_sih2).reshape(3, 3))
cc_h2, _ = coupled_cluster(["H", "H"], (embed_h2 @ q_h2).reshape(2, 3))
cc_barrier = cc_saddle - cc_silane
cc_reaction = cc_sih2 + cc_h2 - cc_silane
pt = mp.MP2(mf_saddle)
pt.kernel()
mp_grad = J.T @ np.asarray(pt.nuc_grad_method().kernel()).ravel() * HARTREE / BOHR
mp_shift = -np.linalg.solve(H_saddle, mp_grad)
mp_relax = 0.5 * mp_grad @ mp_shift
wave_ev = const.h * const.c * 100 / const.e
zpe = 0.5 * wave_ev * (waves_saddle[waves_saddle > 0].sum() - waves_silane.sum())
T = 900.0
x_tunnel = wave_ev * abs(waves_saddle[0]) / (KB * T)
wigner = 1 + x_tunnel**2 / 24

# --------------------------------------------------------------------- printing
ra, rb, hh = distances(saddle)
print(f"SiH4 bond length, RHF/6-31G*: {d_sih:.4f} angstrom")
print(f"SiH2 bond length: {math.hypot(u2, v2):.4f} angstrom; H2: {q_h2[0]:.4f} angstrom")
print(f"initial path: {IMAGES} images, length {path_length:.2f} angstrom")
print(f"guessed middle point: E {guess_energy:.3f} eV, gradient {guess_force:.2f} eV/angstrom")
print(f"limits: move {MOVE_LIMIT} eV, path {PATH_LIMIT} eV, force {FORCE_LIMIT} eV/angstrom")
print(f"prior: nu {NU:.0f}, s0 {S0:.1f} eV; relative jitter {JITTER:.0e}")
print(f"log-evidence difference: quadrature {ev_numeric:.4f}, formula {ev_formula:.4f}")
print("call, kind, predicted E, spread, true E (eV), true gradient (eV/angstrom)")
shown = history if len(history) <= 12 else history[:5] + history[-7:]
for r in shown:
    print(f"  {r[0]:3d} {r[1]:6s} {r[2]:8.4f} {r[3]:7.4f} {r[4]:8.4f} {r[5]:8.4f}")
print(f"quantum energy-gradient calculations in search: {calls}")
print(f"of these aimed at the saddle: {sum(r[1] == 'saddle' for r in history)}")
print(f"surrogate gradients used by the string: {surrogate_calls}")
print(f"final kernel length {gp.ell:.1f} angstrom, energy scale {gp.scale:.2f} eV")
print(f"rank correlation of spread and error, path and saddle calls pooled: {rank:.2f}")
print(f"rms of error/spread: {rms_ratio:.2f}")
print(f"worst relative spread, 4 images chosen by spread: {greedy_worst:.4f}")
print(f"  mean over all {len(all_worst)} choices {np.mean(all_worst):.4f}, best {min(all_worst):.4f}")
print(f"plain string on final surrogate, {same_sweeps} sweeps: true force across path {control_same:.3f} eV/angstrom")
print(f"plain string on final surrogate, 100 sweeps ({100 * (IMAGES - 2)} gradients): {control_long:.3f} eV/angstrom")
print(f"saddle Si-Ha {ra:.3f}, Si-Hb {rb:.3f}, Ha-Hb {hh:.3f} angstrom")
print(f"largest full Cartesian gradient component: {np.max(abs(full_grad)):.4f} eV/angstrom")
print(f"unstable curvature: Hessian {curv[0]:.3f}, differences {curv_fd:.3f} eV/angstrom^2")
print(f"remaining Newton shift {np.linalg.norm(newton_shift):.5f} angstrom, "
      f"energy {newton_energy * 1000:.4f} meV")
print(f"saddle wavenumbers: imaginary {abs(waves_saddle[0]):.0f}, "
      f"lowest real {waves_saddle[1]:.0f} cm^-1")
for name, count, highest in ends:
    print(f"descent to {name}: {count} calculations, highest E {highest:.3f} eV")
print(f"RHF barrier {barrier:.3f} eV = {barrier * const.e * const.N_A / 1000:.1f} kJ/mol")
print(f"RHF reaction energy {reaction_energy:.3f} eV, reverse barrier "
      f"{barrier - reaction_energy:.3f} eV")
print(f"CCSD(T)/def2-TZVP at RHF geometries: barrier {cc_barrier:.3f} eV")
print(f"  reaction energy {cc_reaction:.3f} eV, reverse barrier {cc_barrier - cc_reaction:.3f} eV")
print(f"T1 diagnostic at saddle: {t1_saddle:.4f}")
print(f"MP2 estimate of saddle shift {np.linalg.norm(mp_shift):.3f} angstrom, "
      f"energy change {mp_relax:.3f} eV")
print(f"zero-point change of barrier: {zpe:.3f} eV")
print(f"at {T:.0f} K: kT {KB * T:.4f} eV, Wigner factor {wigner:.2f}")
print(f"rate factor from CCSD(T) minus RHF barrier: {math.exp((barrier - cc_barrier) / (KB * T)):.3g}")
print("finished without a failed check")
```

Output:

```
SiH4 bond length, RHF/6-31G*: 1.4752 angstrom
SiH2 bond length: 1.5085 angstrom; H2: 0.7300 angstrom
initial path: 13 images, length 4.47 angstrom
guessed middle point: E 4.219 eV, gradient 3.50 eV/angstrom
limits: move 0.4 eV, path 0.15 eV, force 0.01 eV/angstrom
prior: nu 10, s0 5.0 eV; relative jitter 1e-10
log-evidence difference: quadrature 4.3656, formula 4.3656
call, kind, predicted E, spread, true E (eV), true gradient (eV/angstrom)
    4 path     1.6162  0.4368   1.8129   3.6549
    5 path     2.0122  0.4854   5.5281  12.0762
    6 path     1.4324  1.2133   1.3319   8.0990
    7 path     2.3571  0.5670   3.4327   4.8485
    8 path     1.6390  0.7387   1.8772   2.8600
   62 path     3.3980  0.4039   3.5712   1.1473
   63 path     2.6030  0.6008   3.0139   1.9491
   64 path     2.7309  0.2918   2.8436   2.0234
   65 path     1.4043  0.4702   3.3180   5.4213
   66 path     1.5194  0.6222   3.4708   5.8589
   67 path     2.5349  0.5319   2.7690   1.0743
   68 saddle   3.4696  0.0001   3.4696   0.0058
quantum energy-gradient calculations in search: 68
of these aimed at the saddle: 12
surrogate gradients used by the string: 38610
final kernel length 0.6 angstrom, energy scale 12.11 eV
rank correlation of spread and error, path and saddle calls pooled: 0.69
rms of error/spread: 1.87
worst relative spread, 4 images chosen by spread: 0.1016
  mean over all 330 choices 0.4079, best 0.0575
plain string on final surrogate, 7 sweeps: true force across path 2.255 eV/angstrom
plain string on final surrogate, 100 sweeps (1100 gradients): 0.237 eV/angstrom
saddle Si-Ha 1.639, Si-Hb 1.520, Ha-Hb 1.094 angstrom
largest full Cartesian gradient component: 0.0040 eV/angstrom
unstable curvature: Hessian -8.309, differences -8.302 eV/angstrom^2
remaining Newton shift 0.00233 angstrom, energy -0.0022 meV
saddle wavenumbers: imaginary 1632, lowest real 837 cm^-1
descent to SiH2 + H2: 9 calculations, highest E 3.431 eV
descent to SiH4: 22 calculations, highest E 3.428 eV
RHF barrier 3.470 eV = 334.8 kJ/mol
RHF reaction energy 2.675 eV, reverse barrier 0.794 eV
CCSD(T)/def2-TZVP at RHF geometries: barrier 2.634 eV
  reaction energy 2.596 eV, reverse barrier 0.037 eV
T1 diagnostic at saddle: 0.0136
MP2 estimate of saddle shift 0.226 angstrom, energy change -0.009 eV
zero-point change of barrier: -0.126 eV
at 900 K: kT 0.0776 eV, Wigner factor 1.28
rate factor from CCSD(T) minus RHF barrier: 4.8e+04
finished without a failed check
```
